Wilson tunnelling through a thin oxide on n-type silicon: which polarity conducts

1. Question and conventions

I want the current-voltage law of a metal / thin SiO₂ / n-Si contact in which electrons tunnel through the oxide, and I want its easy direction from the algebra.

My conventions are these. V is the potential of the metal minus the potential of the silicon bulk. The elementary charge q is positive. J is the conventional current density, counted positive when it flows from the metal through the oxide into the silicon. An electron that goes from silicon to metal therefore contributes positively to J. All energies are electron energies. E_Fs and E_Fm are the Fermi levels of silicon and metal, so that

E_Fm = E_Fs − qV.   (1)

A positive metal has the lower Fermi level. I write k for Boltzmann's constant, T for temperature and u = qV/kT for the reduced voltage. The silicon conduction band edge at the oxide is E_c, and its height above the silicon Fermi level is

ζ = E_c − E_Fs > 0.   (2)

2. Premises

(a) Tunnelling is elastic and conserves the wavevector k∥ parallel to the interface. For each silicon state involved, the metal has a state of the same energy and the same k∥.

(b) Silicon electrons arriving at the oxide are distributed by the Fermi function with E_Fs, and metal electrons by the Fermi function with E_Fm.

(c) The surface band position is fixed: ζ does not depend on V. The whole voltage then drops across the oxide.

(d) The transparency D of the oxide does not depend on V. It may depend on the energy E⊥ of motion normal to the interface.

(e) The silicon surface is non-degenerate, and the metal Fermi level also stays below E_c: both ζ and ζ + qV are several kT or more.

(f) The current is carried by the conduction band, modelled as one spherical minimum with effective mass m.

I relax (c), (d) and (f) one at a time in sections 7 to 9.

3. Balance for one pair of states

Take one silicon state and the metal state of the same energy E and the same k∥. With one channel on each side, flux conservation makes the 2 × 2 scattering matrix unitary. Its first row and its first column are both normalised, so |S₁₂|² = |S₂₁|². The transparency is the same in both directions, and I call it D.

Let f_s and f_m be the occupations of the two states. The flux from silicon to metal is weighted by f_s(1 − f_m), the return flux by f_m(1 − f_s). Their difference is

f_s(1 − f_m) − f_m(1 − f_s) = f_s − f_m.   (3)

The products f_s f_m cancel, so the exclusion principle leaves no trace in the net flux beyond the Fermi functions themselves.

4. Sum over states

The energy of a silicon electron is E = E_c + E⊥ + E∥, with E⊥ = ħ²k_x²/2m and E∥ = ħ²k∥²/2m. Counting both spins, the net current density is

J = 2q ∫ d²k∥/(2π)² ∫ dk_x/(2π) v_x D (f_s − f_m),  k_x > 0.   (4)

Since v_x = (1/ħ) ∂E/∂k_x, I can replace v_x dk_x by dE⊥/ħ. On the metal side the same step gives dE/ħ at fixed k∥, whatever the metal's band structure. The velocity and the one-dimensional density of states cancel there too, which is why one integral serves for both directions.

For the parallel motion, d²k∥ becomes 2πk∥ dk∥ = (2πm/ħ²) dE∥ after the angle has been integrated. Collecting factors,

J = [qm/(2π²ħ³)] ∫₀^∞ dE⊥ D(E⊥) ∫₀^∞ dE∥ (f_s − f_m).   (5)

By (1) and (2) the occupations are

f_s = 1/{1 + exp[(ζ + E⊥ + E∥)/kT]},
f_m = 1/{1 + exp[(ζ + E⊥ + E∥ + qV)/kT]}.   (6)

The voltage stands in f_m alone. This is premise (c) at work: the silicon supply at the oxide does not know about the bias.

5. The bias law

Under premise (e) both Fermi functions reduce to Boltzmann factors:

f_s − f_m = exp[−(ζ + E⊥ + E∥)/kT] (1 − e^(−u)).   (7)

The bracket depends on neither E⊥ nor E∥ and comes out of the integrals. The integral over E∥ gives kT. Hence

J = J₀ [1 − exp(−qV/kT)],   (8)

J₀ = [qmkT/(2π²ħ³)] e^(−ζ/kT) ∫₀^∞ D(E⊥) e^(−E⊥/kT) dE⊥.   (9)

If D is a constant, the last integral is D kT, and

J₀ = A T² D e^(−ζ/kT),  A = qmk²/(2π²ħ³).   (10)

How much does the Boltzmann step cost? For an argument y > 0,

e^(−y) − 1/(1 + e^y) = e^(−y)/(1 + e^y) < e^(−2y).   (11)

I integrate this bound over E⊥ and E∥ with constant D. In units of A T² D, the silicon term is overestimated by less than e^(−2ζ/kT)/4 and the metal term by less than e^(−2(ζ+qV)/kT)/4. Both errors are positive and they enter J with opposite signs, so the error of J is smaller than the larger of the two bounds. For a negative metal the larger one is the metal term. Divided by |J| from (8), with |u| = q|V|/kT, it gives

relative error < e^(−ζ/kT) e^(2|u|) / [4(e^(|u|) − 1)]  for V < 0.   (12)

6. Reading off the direction

In the non-degenerate limit the factors 1 − f in the one-way fluxes are replaced by 1, and (8) splits into two currents:

silicon to metal: J₀, at every bias;
metal to silicon: J₀ e^(−u).

Metal positive, V > 0. The metal Fermi level moves down, away from E_c. Fewer metal electrons have an energy at which silicon offers conduction states, and the return flux dies out. What remains is the constant flux from silicon, so J rises towards J₀ and saturates.

Metal negative, V < 0. The metal Fermi level moves up towards E_c. The flux from metal to silicon grows as e^(|u|), while the opposing flux stays at J₀. The net current is

J = −J₀ (e^(|u|) − 1).   (13)

Easy flow therefore occurs with the metal negative. To compare equal voltages of opposite sign I take V > 0 and form

|J(−V)|/J(V) = (e^u − 1)/(1 − e^(−u)) = e^u.   (14)

The ratio exceeds 1 for every V > 0 within the premises.

The same asymmetry shows at small bias. Expanding (8) gives J/J₀ = u − u²/2 + …, so the zero-bias conductance per area is qJ₀/kT and the curvature is negative. The curve bends towards saturation on the positive side.

7. Why a depletion-layer diode points the other way

Now I relax premise (c). Let a constant fraction γ of the voltage drop inside the silicon and the fraction 1 − γ across the oxide. A positive metal then raises the electrostatic potential of the silicon surface relative to the bulk by γV, which lowers the band edge there:

E_c − E_Fs = ζ − γqV,   (15)
E_c − E_Fm = ζ + (1 − γ)qV.   (16)

The second line follows from the first by (1). I keep D constant and require both distances to remain several kT or more. Each one-way current carries the Boltzmann factor of its own distance, so

J = J₀ [e^(γu) − e^(−(1−γ)u)] = J₀ e^(γu) (1 − e^(−u)).   (17)

Three cases are instructive.

γ = 0: J = J₀(1 − e^(−u)). This is the Wilson law (8), with easy flow for a negative metal.

γ = 1/2: J = 2J₀ sinh(u/2). The current is odd in V and there is no rectification.

γ = 1: J = J₀(e^u − 1). This is the law of the depletion-layer diode, with easy flow for a positive metal.

The comparison of opposite voltages becomes, again for V > 0,

|J(−V)|/J(V) = e^((1−2γ)u).   (18)

The sign of 1 − 2γ decides the direction. The side whose Fermi level keeps its distance from E_c supplies a constant flux, and the other side supplies the flux that varies with bias. In the Wilson case the constant side is the silicon. In the depletion-layer diode it is the metal.

I can express γ through capacitances. Let C_ox be the oxide capacitance per area. Let C_s be the charge per area that the silicon side takes up per unit change of its surface potential, interface levels in equilibrium with the silicon included, and treat C_s as constant. When the metal is raised by V and the silicon surface by γV, the metal gains the charge C_ox(1 − γ)V and the silicon side gains −C_s γV. Neutrality requires

C_ox(1 − γ) = C_s γ,  so γ = C_ox/(C_ox + C_s).   (19)

A fixed surface band position is the limit C_s → ∞, for example through a very high density of interface levels that carry no tunnel current themselves. The Wilson direction persists as long as C_s > C_ox, because that is the condition γ < 1/2.

8. Does the tilt of the oxide barrier spoil the direction?

Next I restore (c) and relax (d). I model the oxide as a rectangular barrier of height φ above E_c at V = 0, with thickness d and tunnelling mass m_ox. For the transparency I take the WKB exponential with prefactor 1, evaluated at the band edge and used for all electrons:

D = e^(−2κd),  κ = √(2m_ox φ)/ħ.   (20)

With bias, the barrier height at distance x from the silicon is φ − qVx/d. To first order in qV/φ the square root in the exponent becomes √φ (1 − qVx/(2φd)), and the average of x/d over the oxide is 1/2. The exponent is then −2κd[1 − qV/(4φ)], or

D(V) = D e^(κd qV/(2φ)).   (21)

A positive metal makes the oxide somewhat more transparent, which works against the Wilson asymmetry. Equation (7) is untouched, because the bracket 1 − e^(−u) comes from the occupations. So J = J₀(V)(1 − e^(−u)), and (14) is replaced by

|J(−V)|/J(V) = exp[qV(1/kT − κd/φ)].   (22)

To this order, the easy direction remains that of a negative metal if κd kT < φ. The flat saturation, on the other hand, does rest on premise (d): with (21) the current for a positive metal keeps creeping up.

9. The valence band

Finally I relax (f) and let valence states tunnel as well, with the same mass, the same constant D and the same Fermi levels. Let E_g be the band gap. The valence edge lies E_g − ζ below E_Fs. For a state at depth ε below that edge I count empty places:

f_s − f_m = (1 − f_m) − (1 − f_s) = e^(−(E_g − ζ + ε)/kT) (e^u − 1).   (23)

Here the empty places are assumed to be sparse on both sides. The sum over states runs as before and gives

J_v = A T² D e^(−(E_g − ζ)/kT) (e^u − 1).   (24)

This contribution has its easy direction at a positive metal, opposite to (8). Its weight relative to the conduction band current is

J_v/J = e^(−(E_g − 2ζ)/kT) e^u.   (25)

10. Numerical illustration

I take a metal / SiO₂ / n-Si contact at 300 K with an oxide of d = 1 nm and a fixed surface band position. The silicon gap is E_g = 1.12 eV, a compiled value for 300 K (Wing 2021). The remaining parameters are assumed and define a model contact: ζ = 0.25 eV, m = 0.3 electron masses, φ = 3 eV and m_ox = 0.5 electron masses. The current densities below are those of this model.

The thermal energy is kT = 25.9 meV, so ζ/kT = 9.67. From (20), κ = 6.27 nm⁻¹ and D = 3.55 × 10⁻⁶. Equation (10) gives A = 36.1 A cm⁻² K⁻² and

J₀ = 0.727 mA/cm².

With constant D, equation (8) yields:

V = +0.05 V: J = 0.622 mA/cm²
V = +0.1 V: J = 0.711 mA/cm²
V = −0.05 V: J = −4.30 mA/cm²
V = −0.1 V: J = −34.0 mA/cm²

On the positive side, doubling the voltage brings the current from 0.855 J₀ to 0.979 J₀, which is the approach to saturation. On the negative side the same step multiplies the current by 7.92. At 0.1 V the ratio (14) of the two polarities is 47.9.

Now the premises, checked at the same voltage. With the metal at −0.1 V its Fermi level still lies 5.80 kT below E_c, and (12) bounds the relative error of the Boltzmann step by 7.7 × 10⁻⁴. For the barrier tilt, κd kT/φ = 0.054, which is below 1, and (22) lowers the ratio of the polarities from 47.9 to 38.8. With the metal at +0.1 V, equation (25) gives a valence band share of J_v/J = 1.8 × 10⁻⁹.

In this model contact the larger current flows with the metal negative, and the tilt of the barrier does not reverse that direction.